# Dividing a fixed exposure time between the two half-cycles of atomic layer etching

A cycle has a modification exposure of length $t_A$ and a removal exposure of length $t_B$. The sum $T=t_A+t_B$ is fixed. The aim is to find the division that gives the greatest etch per cycle (EPC) once the cycles repeat periodically. At each **Predict** prompt, write down your answer before reading on.

## 1. Premises

1. The surface has a fixed number of equivalent sites. The fraction $\theta$ of them is modified, with $0\le\theta\le1$.
2. In half-cycle A, unmodified sites are modified with time constant $\tau_A$, and nothing is removed:
$$\frac{d\theta}{dt}=\frac{1-\theta}{\tau_A}.$$
3. In half-cycle B, modified sites are removed with time constant $\tau_B$. Each removal exposes one unmodified site, and no site is modified:
$$\frac{d\theta}{dt}=-\frac{\theta}{\tau_B}.$$
4. The purges between the exposures leave $\theta$ unchanged. Their duration is not counted in $T$.
5. The constants $\tau_A$ and $\tau_B$ are positive and do not depend on $t_A$ or $t_B$.
6. Removing a fraction $G$ of all sites in one cycle lowers the film by $h_0G$, where $h_0$ is the thickness removed when $G=1$. Hence $\mathrm{EPC}=h_0G$.

Two dimensionless exposures shorten the algebra:
$$x=\frac{t_A}{\tau_A},\qquad y=\frac{t_B}{\tau_B}.$$

## 2. One cycle

Let $\theta_0$ be the modified fraction at the start of A and $\theta_1$ the fraction at its end.

**Predict:** which quantity decays exponentially during A, and which during B?

During A it is the unmodified fraction $1-\theta$, since premise 2 gives $d(1-\theta)/dt=-(1-\theta)/\tau_A$. Therefore
$$\theta_1=1-(1-\theta_0)e^{-x}.$$

During B it is $\theta$ itself. The fraction left at the end of B is $\theta_1e^{-y}$, so the fraction removed is
$$G=\int_0^{t_B}\frac{\theta_1e^{-t/\tau_B}}{\tau_B}\,dt=\theta_1(1-e^{-y}).$$

## 3. The periodic steady state

The fraction left after B is the starting value for the next A. One full cycle therefore maps $\theta_0$ to
$$\theta_0'=e^{-y}\left[1-(1-\theta_0)e^{-x}\right]=e^{-y}(1-e^{-x})+e^{-x-y}\theta_0.$$

**Predict:** does the state after many cycles depend on the initial surface?

It does not. Two different starting values keep a difference that is multiplied by $e^{-x-y}$ in every cycle. This factor is below 1 for $T>0$, so the difference tends to zero and all starting values approach the same fixed point.

At the fixed point $\theta_0=\theta_1e^{-y}$. Inserting this in the result for half-cycle A gives
$$\theta_1=1-e^{-x}+\theta_1e^{-x-y},$$
and hence
$$\theta_1=\frac{1-e^{-x}}{1-e^{-x-y}}.$$

The removed fraction in the periodic steady state is
$$G=\frac{(1-e^{-x})(1-e^{-y})}{1-e^{-x-y}}.$$

The denominator comes from the modified sites that B leaves behind and the next A inherits. The expression is unchanged when $x$ and $y$ are exchanged.

## 4. A form that separates the two exposures

The product and the denominator mix $x$ with $y$. Maximising the positive quantity $G$ is equivalent to minimising $1/G$.

**Predict:** can $1/G$ be written as a function of $x$ plus a function of $y$?

Put $a=e^{-x}$ and $b=e^{-y}$. Then
$$\frac1{1-a}+\frac1{1-b}-1=\frac{(1-b)+(1-a)-(1-a)(1-b)}{(1-a)(1-b)}=\frac{1-ab}{(1-a)(1-b)}=\frac1G.$$

So the separation exists. Each fraction can be expressed through a hyperbolic cotangent. Multiplying numerator and denominator by $e^{x/2}$ gives
$$\frac1{1-e^{-x}}=\frac{e^{x/2}}{e^{x/2}-e^{-x/2}}=\frac12\left(1+\coth\frac x2\right),$$
because $e^{x/2}=\cosh(x/2)+\sinh(x/2)$ and the denominator is $2\sinh(x/2)$. The same holds for $y$. The constants cancel, and
$$\frac1G=\frac12\left(\coth\frac{t_A}{2\tau_A}+\coth\frac{t_B}{2\tau_B}\right).$$

## 5. The optimum

Substitute $t_B=T-t_A$ and regard $1/G$ as a function of $t_A$ on $0<t_A<T$.

**Predict:** what sign does the derivative of each term have when $t_A$ grows?

With $d\coth u/du=-1/\sinh^2u$ and $dt_B/dt_A=-1$,
$$\frac{d}{dt_A}\frac1G=-\frac{1}{4\tau_A\sinh^2(t_A/2\tau_A)}+\frac{1}{4\tau_B\sinh^2(t_B/2\tau_B)}.$$

The first term is negative: a longer A lowers $1/G$. The second is positive: the time taken from B raises it. At a stationary point the two are equal in size, which gives

$$\boxed{\tau_A\sinh^2\frac{t_A}{2\tau_A}=\tau_B\sinh^2\frac{t_B}{2\tau_B},\qquad t_A+t_B=T.}$$

It remains to show that this point is the maximum of $G$. A second differentiation gives
$$\frac{d^2}{dt_A^2}\frac1G=\frac{\cosh(t_A/2\tau_A)}{4\tau_A^2\sinh^3(t_A/2\tau_A)}+\frac{\cosh(t_B/2\tau_B)}{4\tau_B^2\sinh^3(t_B/2\tau_B)}>0.$$

Thus $1/G$ is strictly convex. It also grows without bound as $t_A\to0$ and as $t_A\to T$, since one of the cotangents diverges at each end. It therefore has one stationary point inside the interval, and this point is its global minimum. There $G$, and with it $\mathrm{EPC}=h_0G$, is greatest.

For $\tau_A=\tau_B$ the condition is satisfied by $t_A=t_B$. Equal constants call for equal exposures at every $T$.

## 6. Bounds on the optimal ratio

Suppose that $\tau_A<\tau_B$. The positive square root of the optimum condition is
$$\frac{\sinh(x/2)}{\sinh(y/2)}=\sqrt{\frac{\tau_B}{\tau_A}}.$$

**Predict:** which dimensionless exposure is larger, $x$ or $y$?

The right-hand side exceeds 1 and $\sinh$ increases, so $x>y$. The ratio of the times is $t_A/t_B=(\tau_A/\tau_B)(x/y)$, and therefore
$$\frac{t_A}{t_B}>\frac{\tau_A}{\tau_B}.$$

For the other bound, consider
$$\frac{\sinh u}{u}=1+\frac{u^2}{3!}+\frac{u^4}{5!}+\dots,$$
which increases for $u>0$ because every coefficient is positive. With $x>y$ it follows that
$$\frac{\sinh(x/2)}{\sinh(y/2)}>\frac xy,\qquad\text{so}\qquad\frac xy<\sqrt{\frac{\tau_B}{\tau_A}}.$$

Multiplication by $\tau_A/\tau_B$ gives the upper bound, and together
$$\frac{\tau_A}{\tau_B}<\frac{t_A}{t_B}<\sqrt{\frac{\tau_A}{\tau_B}}\qquad(\tau_A<\tau_B).$$

For $\tau_A>\tau_B$, exchanging the labels A and B reverses both inequalities. In either case the slower half-cycle receives more time, but a smaller share than a division in proportion to the time constants would give it.

## 7. Short and long cycles

**Predict:** which of the two bounds is reached when $T$ is short compared with both constants?

**Short cycles.** As $T\to0$, both $x$ and $y$ tend to zero and $\sinh u/u\to1$. The optimum condition becomes
$$\frac{t_A^2}{4\tau_A}=\frac{t_B^2}{4\tau_B},\qquad\text{so}\qquad\frac{t_A}{t_B}\to\sqrt{\frac{\tau_A}{\tau_B}}.$$

The removed fraction follows from $\coth u\to1/u$ at leading order:
$$\frac1G\to\frac{\tau_A}{t_A}+\frac{\tau_B}{t_B}.$$

With $t_A=T\sqrt{\tau_A}/(\sqrt{\tau_A}+\sqrt{\tau_B})$ and the corresponding $t_B$, this becomes
$$G\to\frac{T}{(\sqrt{\tau_A}+\sqrt{\tau_B})^2}.$$

**Long cycles.** The bounds of section 6 keep $t_A/t_B$ between two fixed positive numbers. As $T\to\infty$, both exposures therefore grow without bound. Writing $\sinh^2(x/2)=\tfrac14e^{x}(1-e^{-x})^2$, and likewise for $y$, and taking the logarithm of the optimum condition gives
$$x-y+2\ln\frac{1-e^{-x}}{1-e^{-y}}=\ln\frac{\tau_B}{\tau_A}.$$

The logarithm on the left tends to zero. What remains is linear in the times:
$$\frac{t_A}{\tau_A}-\frac{T-t_A}{\tau_B}\to\ln\frac{\tau_B}{\tau_A}.$$

Solving for $t_A$ gives the asymptotic form
$$t_A\simeq\frac{\tau_A}{\tau_A+\tau_B}\left(T+\tau_B\ln\frac{\tau_B}{\tau_A}\right).$$

**Predict:** what happens to the logarithmic term in the ratio $t_A/t_B$?

The term stays constant while $T$ grows, so its share of $t_A$ vanishes and
$$\frac{t_A}{t_B}\to\frac{\tau_A}{\tau_B}.$$

The ratio thus approaches the square-root bound for short cycles and the proportional bound for long ones.

## 8. Numerical illustration: a model HfO₂ film

Take a model HfO₂ film with two exposure constants of similar size. The assumed values are $\tau_A$ = 2 s for modification, $\tau_B$ = 3 s for removal and $h_0$ = 0.1 nm. The exposure time to be divided is $T$ = 5 s. The results below belong to this model.

**Predict:** between which two values must $t_A/t_B$ lie?

Since $\tau_A<\tau_B$, section 6 places the ratio between $\tau_A/\tau_B$ = 0.667 and $\sqrt{\tau_A/\tau_B}$ = 0.816.

Inserting $t_B=T-t_A$ in the boxed condition leaves one equation for $t_A$. Its numerical root is

- $t_A$ = 2.228 s,
- $t_B$ = 2.772 s,
- $t_A/t_B$ = 0.8037, which lies between the two bounds.

As a check, the left side of the condition is 0.6873 s and the right side is 0.6873 s.

The formula for $G$ in section 3 now compares four ways of dividing the same total time:

| Division | $t_A$ (s) | $t_B$ (s) | $G$ |
|---|---:|---:|---:|
| Equal times | 2.500 | 2.500 | 0.460786 |
| In proportion to $\tau$ | 2.000 | 3.000 | 0.462117 |
| In proportion to $\sqrt\tau$ | 2.247 | 2.753 | 0.465780 |
| Optimum | 2.228 | 2.772 | 0.465807 |

The optimum gives the largest $G$ of the four. Its etch per cycle is $h_0G$ = 0.04658 nm, which exceeds the value for equal times by 1.09 %.